## Worked problem: Boltzmann error in a monolayer MoS₂ channel

**Problem.** A monolayer MoS₂ channel holds an electron sheet density $n$ = 10¹² cm$^{-2}$ at $T$ = 300 K. Model it as one parabolic two-dimensional band in equilibrium, with an assumed effective mass $m$ = 0.5 $m_e$ and an assumed total spin and valley degeneracy $g$ = 4. Energies $E$ are measured from the band edge, the band extends to infinity, and $\eta = E_F/k_BT$. The Fermi-Dirac integral is normalised as

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad j>-1 .$$

(a) Derive the series of $F_j$ for $\eta\le 0$ and the leading error of Boltzmann statistics.
(b) Find $E_F$ and the Boltzmann error in the channel.
(c) Find the error when $E_F$ reaches the band edge, and evaluate $F_{1/2}(0)$.

**Solution.**

**(a)** Let $z=e^\eta$. For $\eta<0$ and $x\ge 0$, $ze^{-x}<1$, so the occupation is a geometric series:

$$\frac{1}{1+e^{x-\eta}}=\sum_{k=1}^\infty(-1)^{k+1}z^k e^{-kx}.$$

The series converges absolutely under the integral. With $\int_0^\infty x^je^{-kx}dx=\Gamma(j+1)/k^{j+1}$,

$$F_j(\eta)=\sum_{k=1}^\infty(-1)^{k+1}\frac{e^{k\eta}}{k^{j+1}}=-\mathrm{Li}_{j+1}(-e^\eta),$$

where $\mathrm{Li}_s(y)=\sum_{k\ge1} y^k/k^s$. At $\eta=0$ the alternating series still converges, and Abel's theorem with the continuity of $F_j$ extends the result to that point.

Boltzmann statistics keeps the term $k=1$, $F_j\approx z$. The terms alternate and decrease in size, so $F_j<z$: the Boltzmann value is too high. Relative to the Fermi-Dirac value, the excess is

$$\delta_j=\frac{z}{F_j}-1=\frac{e^\eta}{2^{j+1}}+O(e^{2\eta}).$$

**(b)** The states per unit area are $g\,d^2k/(2\pi)^2$. With $E=\hbar^2k^2/2m$, $k\,dk=m\,dE/\hbar^2$, and the density of states is $gm/(2\pi\hbar^2)$. Hence

$$n=N_{2D}F_0(\eta),\qquad N_{2D}=\frac{gmk_BT}{2\pi\hbar^2}.$$

Here $N_{2D}$ = 1.08 × 10¹³ cm$^{-2}$. For $j=0$ the series sums to $F_0=\ln(1+e^\eta)$, which gives

$$\eta=\ln\!\left(e^{n/N_{2D}}-1\right).$$

With $n/N_{2D}$ = 0.0926, $\eta$ = −2.33. Since $k_BT$ = 25.9 meV, $E_F$ = −60.3 meV, below the band edge.

At this Fermi level, Boltzmann statistics gives $N_{2D}e^\eta$ = 1.05 × 10¹² cm$^{-2}$ instead of 10¹² cm$^{-2}$. The excess is $\delta_0$ = 4.78 %; the leading estimate $e^\eta/2$ gives 4.85 %.

If instead $n$ is fixed, Boltzmann statistics gives $\eta_B=\ln(n/N_{2D})$ = −2.38, which places the Fermi level too low by $k_BT(\eta-\eta_B)$ = 1.21 meV.

**(c)** At $\eta=0$, $F_0(0)=\ln 2$. The model channel then holds $N_{2D}\ln2$ = 7.49 × 10¹² cm$^{-2}$, and the Boltzmann excess is $1/\ln2-1$ = 44.3 %.

For $j>0$, subtracting twice the even terms from $\zeta(j+1)=\sum_{k\ge1} k^{-(j+1)}$ gives

$$F_j(0)=\left(1-2^{-j}\right)\zeta(j+1).$$

Thus $F_{1/2}(0)$ = 0.765.